# Why dense electrons lower the lattice thermal conductivity of silicon: a numerical check

```python
"""
Result under test: at about 1e21 electrons per cm3, intravalley scattering by
electrons noticeably lowers the lattice thermal conductivity of n-type Si at 300 K.
For one spherical valley (both spins) the damping rate of a phonon (q, w) is
    D^2 m^2 q W / (2 pi rho w),
D: valley shift per unit strain amplitude, m: density-of-states mass of a valley,
rho: mass density, W: thermal energy window of electrons able to absorb the phonon
(W = w for degenerate electrons and q < 2 kF, and zero beyond).
Internal units are atomic units, with temperature as an energy.
Material parameters are rough values for a Si-like model. The mobility is high for
this density, so the electron path and electronic heat conductivity are overestimates.
"""
from functools import lru_cache
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

PI = np.pi
BOHR = sc.physical_constants["Bohr radius"][0]
HARTREE = sc.physical_constants["Hartree energy"][0]
TIME = sc.hbar / HARTREE
NM = 1e-9 / BOHR
EV = sc.e / HARTREE
KELVIN = sc.k / HARTREE
PS = 1e-12 / TIME
CM3 = (BOHR * 100) ** 3            # one per cm3, in atomic units
KM_S = 1e3 * TIME / BOHR
KAPPA_UNIT = sc.k / (BOHR * TIME)  # W/(m K)

# Rough model inputs
lattice_nm, atom_mass_u = 0.543, 28.09
mass_long, mass_trans = 0.92, 0.19
xi_ev, average_shift_ev = 9.0, 4.0
speed_la_km, speed_ta_km = 9.0, 5.4
kappa_undoped, permittivity = 140.0, 11.7
density_cm3, room_k, hot_k = 1e21, 300.0, 400.0
mobility_cm2, nonparabolicity_ev = 70.0, 0.5
intervalley_ev_nm, valley_position = 5.0, 0.85
phosphorus_u, arsenic_u = 30.97, 74.92
phosphorus_size, strain_weight = -0.06, 40.0

lattice = lattice_nm * NM
mass = (mass_long * mass_trans**2) ** (1 / 3)
rho = 8 * atom_mass_u * sc.atomic_mass / sc.m_e / lattice**3
atom_volume = lattice**3 / 8
q_debye = (6 * PI**2 * 4 / lattice**3) ** (1 / 3)
xi = xi_ev * EV
average_shift = average_shift_ev * EV
speeds = (speed_la_km * KM_S, speed_ta_km * KM_S)
multiplicity = (1, 2)
mean_inverse_cube = (speeds[0] ** -3 + 2 * speeds[1] ** -3) / 3
density = density_cm3 * CM3
T_room = room_k * KELVIN


def gauss(n, top=1.0):
    x, weight = np.polynomial.legendre.leggauss(n)
    return top * (x + 1) / 2, top * weight / 2


def electron_density(mu, T):
    x, weight = gauss(400, np.sqrt(max(mu, 0) + 40 * T))
    integral = np.sum(weight * 2 * x**2 * expit((mu - x**2) / T))
    return 6 * (2 * mass) ** 1.5 / (2 * PI**2) * integral


@lru_cache(None)
def chemical_potential(n, T):
    return brentq(lambda mu: electron_density(mu, T) / n - 1,
                  -20 * T, 2 * EV, xtol=1e-13)


def screening_squared(n, T):
    mu, step = chemical_potential(n, T), 0.01 * T
    slope = (electron_density(mu + step, T)
             - electron_density(mu - step, T)) / (2 * step)
    return 4 * PI * slope / permittivity


def valley_damping(q, w, stretch, mu, T):
    """Damping rate by one valley divided by the squared valley shift."""
    qs = q * stretch
    lowest = (qs / 2 - mass * w / qs) ** 2 / (2 * mass)
    window = T * (np.logaddexp(0, (mu - lowest) / T)
                  - np.logaddexp(0, (mu - lowest - w) / T))
    return mass**2 * q * window / (2 * PI * rho * w * stretch)


def dispersion(q, speed):
    phase = PI * q / (2 * q_debye)
    return speed * 2 * q_debye / PI * np.sin(phase), speed * np.cos(phase)


def heat_capacity(w, T):
    half = w / (2 * T)
    return (half / np.sinh(half)) ** 2


def undoped_integral(power, q_top):
    t, weight = gauss(300, np.sqrt(q_top / q_debye))
    q = q_debye * t**2
    total = 0.0
    for speed, count in zip(speeds, multiplicity):
        w, vg = dispersion(q, speed)
        total += count * np.sum(weight * 2 * t * q_debye * q**2 * vg**2
                                * heat_capacity(w, T_room) / w**power) / (6 * PI**2)
    return total


@lru_cache(None)
def anharmonic_strength(power):
    return undoped_integral(power, q_debye) * KAPPA_UNIT / kappa_undoped


def directions(n):
    """Unit wavevectors, two transverse vectors and weights for one octant."""
    c, wc = gauss(n)
    p, wp = gauss(n, PI / 2)
    c, p = [a.ravel() for a in np.meshgrid(c, p, indexing="ij")]
    s = np.sqrt(1 - c**2)
    Q = np.stack([s * np.cos(p), s * np.sin(p), c], axis=1)
    e1 = np.stack([c * np.cos(p), c * np.sin(p), -s], axis=1)
    e2 = np.stack([-np.sin(p), np.cos(p), 0 * p], axis=1)
    return Q, e1, e2, np.outer(wc, wp).ravel() / (PI / 2)


def ellipsoid_stretch(Q):
    return np.sqrt(mass * (Q**2 / mass_long + (1 - Q**2) / mass_trans))


def lattice_kappa(n, T=T_room, power=2.0, mean_shift=0.0, strength=1.0,
                  q_start=0.0, disorder=0.0, ellipsoid=True, nq=120, nd=20):
    """Conductivity of the longitudinal and of both transverse branches, W/(m K)."""
    mu = chemical_potential(n, T)
    t, wt = gauss(nq)
    q = (q_debye * t**2)[:, None]
    wq = wt * 2 * t * q_debye
    Q, e1, e2, wd = directions(nd)
    stretch = ellipsoid_stretch(Q) if ellipsoid else np.ones_like(Q)
    result = []
    for branch, speed in enumerate(speeds):
        w, vg = dispersion(q, speed)
        weight = q**2 * heat_capacity(w, T) * vg**2 / (6 * PI**2)
        base = anharmonic_strength(power) * w**power * T / T_room
        base = base + disorder * atom_volume * w**4 * mean_inverse_cube / (4 * PI)
        # two valleys lie on each cubic axis
        g = 2 * strength * valley_damping(q[:, :, None], w[:, :, None],
                                          stretch[None], mu, T)
        g = g * (q > q_start)[:, :, None]
        if branch == 0:
            screened = mean_shift / (1 + screening_squared(n, T) / q**2)
            shift = xi * (Q**2 - 1 / 3)[None] + screened[:, :, None]
            lifetime = 1 / (base + np.sum(g * shift**2, axis=2))
        else:
            d1, d2 = xi * Q * e1, xi * Q * e2
            a, b, c = [np.sum(g * d, axis=2) for d in (d1**2, d2**2, d1 * d2)]
            centre, split = (a + b) / 2, np.sqrt((a - b) ** 2 / 4 + c**2)
            lifetime = 1 / (base + centre + split) + 1 / (base + centre - split)
        result.append(wq @ ((weight * lifetime) @ wd))
    return np.array(result) * KAPPA_UNIT


def drop_percent(n=density, **options):
    """Loss caused by the electrons alone, other options kept the same."""
    with_electrons = lattice_kappa(n, **options).sum()
    options["strength"] = 0.0
    return 100 * (1 - with_electrons / lattice_kappa(n, **options).sum())


mu = chemical_potential(density, T_room)
k_fermi = (3 * PI**2 * density / 6) ** (1 / 3)
e_fermi = k_fermi**2 / (2 * mass)

# Test: net absorption is proportional to the phonon excess.
w_test = 0.015 * EV
energies = np.linspace(0, 0.6, 25) * EV
f1, f2 = expit((mu - energies) / T_room), expit((mu - energies - w_test) / T_room)
N0, N = 1 / np.expm1(w_test / T_room), 3.7
net = f1 * (1 - f2) * N - f2 * (1 - f1) * (N + 1)
assert np.allclose(net, (N - N0) * (f1 - f2), rtol=1e-9, atol=1e-13)


def broadened_delta(x, width):
    return np.exp(-0.5 * (x / width) ** 2) / (width * np.sqrt(2 * PI))


# Test: spherical valley, golden-rule sum over states with a narrow Gaussian.
sphere_errors = []
for ratio in (1.0, 2.0):
    q = ratio * k_fermi
    k_top = np.sqrt(2 * mass * (mu + 18 * T_room))
    k = ((np.arange(600) + 0.5) * k_top / 600)[:, None]
    c = (-1 + (np.arange(4000) + 0.5) / 2000)[None]
    E = k**2 / (2 * mass)
    change = (k * q * c + q**2 / 2) / mass
    occupied = expit((mu - E) / T_room) - expit((mu - E - change) / T_room)
    total = np.sum(k**2 * occupied * broadened_delta(change - w_test, 0.002 * EV))
    total *= k_top / 600 / 2000 / (2 * PI) ** 2
    direct = 2 * PI * 2 * q**2 / (2 * rho * w_test) * total
    formula = valley_damping(q, w_test, 1.0, mu, T_room)
    sphere_errors.append(abs(direct / formula - 1))
assert max(sphere_errors) < 0.01   # finite width and mesh of the direct sum

# Test: ellipsoidal valley, sum over a three-dimensional mesh of states.
masses = np.array([mass_long, mass_trans, mass_trans])
Q_test = np.array([1.0, 2.0, 2.0]) / 3
q_vec = k_fermi * Q_test
tops = np.sqrt(2 * masses * (mu + 12 * T_room))
points = 140
axes = [top * (-1 + (np.arange(points) + 0.5) * 2 / points) for top in tops]
kx, ky, kz = np.meshgrid(*axes, indexing="ij", sparse=True)
E = kx**2 / (2 * masses[0]) + ky**2 / (2 * masses[1]) + kz**2 / (2 * masses[2])
change = (kx * q_vec[0] / masses[0] + ky * q_vec[1] / masses[1]
          + kz * q_vec[2] / masses[2] + np.sum(q_vec**2 / (2 * masses)))
occupied = expit((mu - E) / T_room) - expit((mu - E - change) / T_room)
total = np.sum(occupied * broadened_delta(change - w_test, 0.012 * EV))
total *= np.prod(2 * tops / points) / (2 * PI) ** 3
direct = 2 * PI * 2 * k_fermi**2 / (2 * rho * w_test) * total
formula = valley_damping(k_fermi, w_test, ellipsoid_stretch(Q_test)[0], mu, T_room)
ellipsoid_error = abs(direct / formula - 1)
assert ellipsoid_error < 0.02      # finite width and mesh of the direct sum
del E, change, occupied

# Test: screening by linear response of six valleys, from strain tensors.
Q, e1, e2, wd = directions(12)
q_screen = k_fermi
k_screen2 = screening_squared(density, T_room)
coulomb = 4 * PI / (permittivity * q_screen**2)
per_valley = k_screen2 * permittivity / (4 * PI) / 6
xi_dilation = average_shift - xi / 3
sums = []
for polarization in (Q, e1, e2):
    strain = (Q[:, :, None] * polarization[:, None, :]
              + polarization[:, :, None] * Q[:, None, :]) / 2
    trace = np.trace(strain, axis1=1, axis2=2)
    axis_shift = xi_dilation * trace[:, None] + xi * np.diagonal(strain, 0, 1, 2)
    bare = np.repeat(axis_shift, 2, axis=1)
    matrix = np.eye(6) + per_valley * coulomb * np.ones((6, 6))
    change_n = np.linalg.solve(matrix, -per_valley * bare.T).T
    dressed = bare + coulomb * change_n.sum(axis=1)[:, None]
    mean = bare.mean(axis=1)[:, None]
    predicted = bare - mean + mean / (1 + k_screen2 / q_screen**2)
    assert np.allclose(dressed, predicted, rtol=1e-9, atol=1e-12)
    sums.append(wd @ np.sum(dressed**2, axis=1))
coupling_la, coupling_ta = 8 / 15 * xi**2, 2 / 5 * xi**2
remainder = 6 * (average_shift / (1 + k_screen2 / q_screen**2)) ** 2
assert abs(sums[0] / (coupling_la + remainder) - 1) < 1e-6
assert abs((sums[1] + sums[2]) / (2 * coupling_ta) - 1) < 1e-6


def mesh_conductivity(cells, graded):
    """Longitudinal conductivity from an explicit sum over phonon wavevectors.

    The summand diverges at q = 0 and is peaked along [111], where the coupling
    vanishes. The graded mesh is cubic in p, with q parallel to p and
    |q| = p^2 / q_debye, so that d3q = 2 (p / q_debye)^3 d3p.
    """
    edge = (np.arange(cells) + 0.5) * q_debye / cells
    grid = np.meshgrid(edge, edge, edge, indexing="ij")
    p_vec = np.stack(grid, axis=-1).reshape(-1, 3)
    p = np.linalg.norm(p_vec, axis=1)
    p_vec, p = p_vec[p < q_debye], p[p < q_debye]
    unit = p_vec / p[:, None]
    q = p**2 / q_debye if graded else p
    jacobian = 2 * (p / q_debye) ** 3 if graded else 1.0
    w, vg = dispersion(q, speeds[0])
    g = 2 * valley_damping(q[:, None], w[:, None], ellipsoid_stretch(unit),
                           mu, T_room)
    rate = anharmonic_strength(2.0) * w**2
    rate = rate + np.sum(g * (xi * (unit**2 - 1 / 3)) ** 2, axis=1)
    total = np.sum(jacobian * (vg * unit[:, 0]) ** 2 * heat_capacity(w, T_room) / rate)
    return total * 8 * (q_debye / cells) ** 3 / (2 * PI) ** 3 * KAPPA_UNIT


# Test: radial and angular integral against the explicit wavevector sum.
main = lattice_kappa(density)
mesh_error = abs(mesh_conductivity(64, True) / main[0] - 1)
uniform_errors = [100 * (mesh_conductivity(n, False) / main[0] - 1) for n in (44, 88)]
assert mesh_error < 0.015          # finite mesh of the direct sum

# Test: closed estimate for classical Debye branches against thermal quadrature.
debye_strength = 3 * q_debye / (6 * PI**2 * kappa_undoped / KAPPA_UNIT)
closed, crossing = [], []
for speed, coupling in zip(speeds, (coupling_la, coupling_ta)):
    a = debye_strength * speed**2
    qb = coupling * mass**2 / (2 * PI * rho) / a
    estimate = qb / q_debye * np.log(1 + 2 * k_fermi / qb)

    def lost(q):
        r = coupling * valley_damping(q, speed * q, 1.0, mu, T_room)
        return r / (a * q**2 + r)

    numeric = quad(lost, 1e-6 * q_debye, q_debye, points=[2 * k_fermi], limit=200)[0]
    assert abs(numeric / q_debye / estimate - 1) < 0.03   # thermal blur of cutoff
    closed.append(estimate)
    crossing.append(qb)
closed_drop = 100 * (closed[0] + 2 * closed[1]) / 3

# Worked example and rough sizes of effects left out of the main result.
# The intervalley ratio is for LA at half the Debye wavenumber. It is larger at the
# g-type wavenumber, most of all for TA, so it does not show the effect is negligible.
undoped = lattice_kappa(density, strength=0.0)
lost_heat = undoped - main
fine = lattice_kappa(density, nq=240, nd=40)
mesh_shift = fine.sum() - main.sum()
assert abs(mesh_shift) < 0.01 * main.sum()
scan = {n: lattice_kappa(n * CM3).sum() for n in (1e19, 1e20, 1e21)}
assert kappa_undoped > scan[1e19] > scan[1e20] > scan[1e21]
drop_main = drop_percent()
drop_low, drop_high = drop_percent(power=1.5), drop_percent(power=2.5)
assert min(drop_main, drop_low, drop_high) > 10
reach_share = 100 * undoped_integral(2.0, 2 * k_fermi) / undoped_integral(2.0, q_debye)

alpha = nonparabolicity_ev / EV
e_bent = (np.sqrt(1 + 4 * alpha * e_fermi) - 1) / (2 * alpha)
bent_factor = (1 + 2 * alpha * e_bent) ** 2
mass_cond = 3 / (1 / mass_long + 2 / mass_trans)
electron_time = mobility_cm2 * 1e-4 * mass_cond * sc.m_e / sc.e / TIME
electron_path = k_fermi / mass * electron_time
sigma = density_cm3 * 1e6 * sc.e * mobility_cm2 * 1e-4
kappa_electron = PI**2 / 3 * (sc.k / sc.e) ** 2 * sigma * room_k
fraction = density * atom_volume
disorder_p_mass = fraction * (phosphorus_u / atom_mass_u - 1) ** 2
disorder_p = disorder_p_mass + fraction * strain_weight * phosphorus_size**2
disorder_as = fraction * (arsenic_u / atom_mass_u - 1) ** 2
w_half = dispersion(q_debye / 2, speeds[0])[0]
rate_intervalley = (2 * (intervalley_ev_nm * EV / NM) ** 2 * mass**2
                    / (2 * PI * rho * k_fermi))
intervalley_ratio = rate_intervalley / (anharmonic_strength(2.0) * w_half**2)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}g} {unit}")


show("input electron density", density_cm3, "cm^-3")
show("input temperature", room_k, "K")
show("input lattice constant", lattice_nm, "nm")
print(f"input valley masses long, trans: {mass_long}, {mass_trans} m_e")
show("density-of-states mass per valley", mass, "m_e")
show("input shear deformation potential", xi_ev, "eV")
print(f"input sound speeds LA, TA: {speed_la_km}, {speed_ta_km} km/s")
show("input undoped conductivity (rough)", kappa_undoped, "W/(m K)")
show("input relative permittivity", permittivity, "(no unit)")
show("Fermi wavenumber", k_fermi * NM, "nm^-1")
show("cutoff 2 kF", 2 * k_fermi * NM, "nm^-1")
show("Debye wavenumber", q_debye * NM, "nm^-1")
show("Fermi energy", e_fermi / EV, "eV")
show("thermal energy", T_room / EV, "eV")
show("screening wavenumber", np.sqrt(k_screen2) * NM, "nm^-1")
show("summed squared coupling LA", coupling_la / EV**2, "eV^2")
show("summed squared coupling each TA", coupling_ta / EV**2, "eV^2")
for name, speed, coupling in zip(("LA", "TA"), speeds, (coupling_la, coupling_ta)):
    w = dispersion(1 / NM, speed)[0]
    tau_a = 1 / (anharmonic_strength(2.0) * w**2)
    tau_e = 1 / (coupling * valley_damping(1 / NM, w, 1.0, mu, T_room))
    print(f"{name} at 1 nm^-1, anharmonic / electron lifetime (spherical valleys): "
          f"{tau_a / PS:.3g} / {tau_e / PS:.3g} ps")
show("undoped heat carried below 2 kF", reach_share, "%")
print(f"Debye crossing wavenumber LA, TA: {crossing[0] * NM:.3g}, "
      f"{crossing[1] * NM:.3g} nm^-1")
show("closed Debye estimate of drop", closed_drop, "%")
for n, value in scan.items():
    print(f"kappa at {n:.0e} cm^-3: {value:.1f} W/(m K)")
show("MAIN drop by electrons at 1e21", drop_main, "%")
print(f"undoped kappa LA, both TA: {undoped[0]:.1f}, {undoped[1]:.1f} W/(m K)")
print(f"kappa lost LA, both TA: {lost_heat[0]:.1f}, {lost_heat[1]:.1f} W/(m K)")
show("kappa shift on doubling meshes", mesh_shift, "W/(m K)", 2)
print(f"drop, anharmonic power 1.5 / 2.5: {drop_low:.1f} / {drop_high:.1f} %")
show("drop with spherical valleys", drop_percent(ellipsoid=False), "%")
print(f"drop, nonparabolic {nonparabolicity_ev} eV^-1: "
      f"{drop_percent(strength=bent_factor):.1f} %")
print(f"drop, average shift {average_shift_ev} eV kept: "
      f"{drop_percent(mean_shift=average_shift):.1f} %")
print(f"electron path at {mobility_cm2:.0f} cm2/Vs: {electron_path / NM:.2f} nm")
show("drop without q below 1/path", drop_percent(q_start=1 / electron_path), "%")
show("drop at 400 K", drop_percent(T=hot_k * KELVIN), "%")
print(f"intervalley / anharmonic rate, LA at half Debye wavenumber, {intervalley_ev_nm} eV/nm: "
      f"{intervalley_ratio:.2g}")
show("long semi-axis of Fermi ellipsoid", k_fermi * np.sqrt(mass_long / mass) * NM, "nm^-1")
show("valley centre to X", (1 - valley_position) * 2 * PI / lattice * NM, "nm^-1")
show("dopant site fraction", 100 * fraction, "%")
for name, disorder in (("P mass only", disorder_p_mass),
                       ("P mass and strain", disorder_p),
                       ("As mass only", disorder_as)):
    alone = lattice_kappa(density, strength=0.0, disorder=disorder).sum()
    both = lattice_kappa(density, disorder=disorder).sum()
    print(f"kappa, {name}, without / with electrons: {alone:.1f} / {both:.1f} W/(m K)")
show("electronic heat conductivity (assumed mobility, high for this density)", kappa_electron, "W/(m K)")
print(f"test errors sphere, ellipsoid, phonon mesh: {100 * max(sphere_errors):.2g}, "
      f"{100 * ellipsoid_error:.2g}, {100 * mesh_error:.2g} %")
print(f"uniform phonon mesh error, 44 / 88 cells: {uniform_errors[0]:.2g} / "
      f"{uniform_errors[1]:.2g} %")
print("every check passed")
```

Printed output:

```
input electron density: 1e+21 cm^-3
input temperature: 300 K
input lattice constant: 0.543 nm
input valley masses long, trans: 0.92, 0.19 m_e
density-of-states mass per valley: 0.321 m_e
input shear deformation potential: 9 eV
input sound speeds LA, TA: 9.0, 5.4 km/s
input undoped conductivity (rough): 140 W/(m K)
input relative permittivity: 11.7 (no unit)
Fermi wavenumber: 1.7 nm^-1
cutoff 2 kF: 3.41 nm^-1
Debye wavenumber: 11.4 nm^-1
Fermi energy: 0.344 eV
thermal energy: 0.0259 eV
screening wavenumber: 2.59 nm^-1
summed squared coupling LA: 43.2 eV^2
summed squared coupling each TA: 32.4 eV^2
LA at 1 nm^-1, anharmonic / electron lifetime (spherical valleys): 401 / 181 ps
TA at 1 nm^-1, anharmonic / electron lifetime (spherical valleys): 1.12e+03 / 241 ps
undoped heat carried below 2 kF: 51.9 %
Debye crossing wavenumber LA, TA: 1.2, 2.5 nm^-1
closed Debye estimate of drop: 17.3 %
kappa at 1e+19 cm^-3: 125.6 W/(m K)
kappa at 1e+20 cm^-3: 112.4 W/(m K)
kappa at 1e+21 cm^-3: 94.6 W/(m K)
MAIN drop by electrons at 1e21: 32.4 %
undoped kappa LA, both TA: 45.4, 94.6 W/(m K)
kappa lost LA, both TA: 15.0, 30.4 W/(m K)
kappa shift on doubling meshes: 0.0016 W/(m K)
drop, anharmonic power 1.5 / 2.5: 21.2 / 52.2 %
drop with spherical valleys: 31.6 %
drop, nonparabolic 0.5 eV^-1: 37.3 %
drop, average shift 4.0 eV kept: 34.9 %
electron path at 70 cm2/Vs: 6.30 nm
drop without q below 1/path: 30 %
drop at 400 K: 29.4 %
intervalley / anharmonic rate, LA at half Debye wavenumber, 5.0 eV/nm: 0.057
long semi-axis of Fermi ellipsoid: 2.88 nm^-1
valley centre to X: 1.74 nm^-1
dopant site fraction: 2 %
kappa, P mass only, without / with electrons: 135.6 / 90.8 W/(m K)
kappa, P mass and strain, without / with electrons: 104.2 / 64.9 W/(m K)
kappa, As mass only, without / with electrons: 41.4 / 20.8 W/(m K)
electronic heat conductivity (assumed mobility, high for this density): 8.22 W/(m K)
test errors sphere, ellipsoid, phonon mesh: 0.0021, 0.0011, 0.14 %
uniform phonon mesh error, 44 / 88 cells: 4.2 / 2.4 %
every check passed
```
